# Davydychev's formula for one-loop tensor integrals, checked on the bubble: verification in Python

```python
"""Davydychev's tensor formula for one-loop integrals.

Definition, metric (+,-,-,...), natural units:
  I^(D)_{mu1..muM}(nu_i) = int d^Dk/(i pi^(D/2)) k_mu1..k_muM
                           / prod_i [(k+q_i)^2 - m_i^2 + i0]^nu_i
Result under test:
  I^(D)_{mu1..muM}(nu_i) = sum (-1/2)^L {g^L q_1^kap_1 .. q_N^kap_N}
       * prod_i (nu_i)_kap_i * I^(D+2(M-L))(nu_i+kap_i),  2L + sum kap_i = M,
where braces sum all distinct index distributions with coefficient one.
For the bubble (q_1=0, q_2=p): B_mn = g_mn B00 + p_m p_n B11.
For spatial components, k^2 = -k_E^2 and g^{ij} = -delta_ij.
"""
from collections import Counter
from functools import lru_cache
from itertools import product
from math import factorial, prod
import numpy as np
import mpmath as mp
from scipy.special import gamma, poch, roots_jacobi

mp.mp.dps = 30
M1SQ, M2SQ = 1.0, 2.25


def radial_rule(dim, rank, total_power, n=120):
    """Nodes R and weights for int_0^inf R^(dim-1) f(R) dR,
    where f falls off as R^(rank - 2 total_power)."""
    tail = 2 * total_power - rank
    alpha, beta = tail - dim - 1, dim - 1
    x, w = roots_jacobi(n, alpha, beta)
    t = (1 + x) / 2
    return t / (1 - t), w * 2.0 ** (-(alpha + beta + 1)) * (1 - t) ** (-tail)


# ---------- lemmas: angular average and radial integral ----------
dim_test, delta_test, power_test = 2.5, 1.7, 5
c, wc = roots_jacobi(40, (dim_test - 3) / 2, (dim_test - 3) / 2)
for lam in (1, 2, 3):
    average = np.sum(wc * c ** (2 * lam)) / np.sum(wc)
    lemma = factorial(2 * lam) / (4**lam * factorial(lam) * poch(dim_test / 2, lam))
    assert abs(average - lemma) < 1e-12
    r, wr = radial_rule(dim_test, 2 * lam, power_test)
    direct = 2 / gamma(dim_test / 2) * np.sum(
        wr * r ** (2 * lam) / (r**2 + delta_test) ** power_test)
    lemma = (poch(dim_test / 2, lam) * gamma(power_test - lam - dim_test / 2)
             / gamma(power_test) * delta_test ** (dim_test / 2 + lam - power_test))
    assert abs(direct / lemma - 1) < 1e-10


# ---------- bubble in momentum space, real dimension above 1, if convergent ----------
def momentum_bubble(dim, n1, n2, p, parallel=0, perpendicular=0):
    """Integral from its definition with spacelike p, p^2 = -p_E^2.
    Numerator: k_parallel^parallel * |k_perp|^perpendicular."""
    r, wr = radial_rule(dim, parallel + perpendicular, n1 + n2)
    cosine, wcos = roots_jacobi(80, (dim - 3) / 2, (dim - 3) / 2)
    r, cosine = r[:, None], cosine[None, :]
    f = (r * cosine) ** parallel * (r * np.sqrt(1 - cosine**2)) ** perpendicular
    f = f / ((r**2 + M1SQ) ** n1 * (r**2 + 2 * r * p * cosine + p**2 + M2SQ) ** n2)
    sphere = 2 * np.pi ** ((dim - 1) / 2) / gamma((dim - 1) / 2)
    return (-1) ** (n1 + n2) * sphere / np.pi ** (dim / 2) * (wr @ f @ wcos)


D_LOW, P_E = 1.5, np.sqrt(2.0)
left_parallel = momentum_bubble(D_LOW, 1, 1, P_E, parallel=2)
left_perp = momentum_bubble(D_LOW, 1, 1, P_E, perpendicular=2) / (D_LOW - 1)
scalar_11 = momentum_bubble(D_LOW + 2, 1, 1, P_E)
scalar_13 = momentum_bubble(D_LOW + 4, 1, 3, P_E)
right_perp = 0.5 * scalar_11
right_parallel = 0.5 * scalar_11 + 2 * P_E**2 * scalar_13
assert abs(left_perp / right_perp - 1) < 1e-9
assert abs(left_parallel / right_parallel - 1) < 1e-9


# ---------- general tensor formula on triangles in two dimensions ----------
def splittings(slots):
    """All ways to split index slots into metric pairs and single slots."""
    if not slots:
        yield [], []
        return
    first, rest = slots[0], slots[1:]
    for pairs, singles in splittings(rest):
        yield pairs, [first] + singles
    for j, other in enumerate(rest):
        for pairs, singles in splittings(rest[:j] + rest[j + 1:]):
            yield [(first, other)] + pairs, singles


counts = Counter()
for pairs, singles in splittings(list(range(5))):
    for choice in product(range(3), repeat=len(singles)):
        counts[(len(pairs),) + tuple(choice.count(i) for i in range(3))] += 1
for (lam, *kappa), number in counts.items():
    assert number == factorial(5) // (
        2**lam * factorial(lam) * prod(factorial(k) for k in kappa))


def triangle_deviation(powers, offsets, masses_sq, rank):
    """Largest deviation of formula from direct quadrature over all
    components, divided by the largest component in magnitude."""
    q, dim, total = np.array(offsets, float), 2, sum(powers)
    r, wr = radial_rule(dim, rank, total)
    angle = 2 * np.pi * np.arange(240) / 240
    k = np.array([np.outer(r, np.cos(angle)), np.outer(r, np.sin(angle))])
    denominator = 1.0
    for n, qi, msq in zip(powers, q, masses_sq):
        denominator = denominator * (
            (k[0] + qi[0]) ** 2 + (k[1] + qi[1]) ** 2 + msq) ** n
    weight = wr[:, None] * (2 * np.pi / 240) / np.pi ** (dim / 2)

    x, w = np.polynomial.legendre.leggauss(40)
    x, w = (x + 1) / 2, w / 2
    u, v = np.meshgrid(x, x, indexing="ij")
    simplex = [1 - u, u * (1 - v), u * v]
    measure = np.outer(w, w) * u
    delta = sum(xi * msq for xi, msq in zip(simplex, masses_sq))
    for i in range(3):
        for j in range(i):
            delta = delta + simplex[i] * simplex[j] * np.sum((q[i] - q[j]) ** 2)

    @lru_cache(None)
    def scalar(new_dim, new_powers):
        s = sum(new_powers)
        f = delta ** (new_dim / 2 - s)
        for xi, n in zip(simplex, new_powers):
            f = f * xi ** (n - 1) / gamma(n)
        return (-1) ** s * gamma(s - new_dim / 2) * np.sum(measure * f)

    direct_values, formula_values = [], []
    for component in product(range(2), repeat=rank):
        numerator = prod(k[a] for a in component)
        direct_values.append((-1) ** total * np.sum(weight * numerator / denominator))
        value = 0.0
        for pairs, singles in splittings(list(range(rank))):
            if any(component[a] != component[b] for a, b in pairs):
                continue
            lam = len(pairs)
            metric = (-1) ** lam
            for choice in product(range(3), repeat=len(singles)):
                kappa = [choice.count(i) for i in range(3)]
                vectors = prod(q[i][component[s]] for i, s in zip(choice, singles))
                raised = tuple(n + kap for n, kap in zip(powers, kappa))
                factor = prod(poch(n, kap) for n, kap in zip(powers, kappa))
                value += ((-0.5) ** lam * metric * vectors * factor
                          * scalar(dim + 2 * (rank - lam), raised))
        formula_values.append(value)
    direct_values, formula_values = np.array(direct_values), np.array(formula_values)
    return np.max(abs(direct_values - formula_values)) / np.max(abs(direct_values))


generic = [(0.2, -0.1), (0.7, 0.4), (-0.3, 0.8)]
collinear = [(0.0, 0.0), (0.5, 0.25), (1.0, 0.5)]
masses = (1.0, 1.44, 0.81)
gram_collinear = np.linalg.det(np.array(collinear[1:]) @ np.array(collinear[1:]).T)
assert abs(gram_collinear) < 1e-14
dev_rank3 = triangle_deviation((1, 1, 1), generic, masses, 3)
dev_rank4 = triangle_deviation((2, 1, 1), generic, masses, 4)
dev_gram0 = triangle_deviation((1, 1, 1), collinear, masses, 3)
assert max(dev_rank3, dev_rank4, dev_gram0) < 1e-8


# ---------- bubble by parameters, continued in D and p^2 ----------
def parametric_bubble(dim, n1, n2, p2):
    a, b = mp.mpf(M1SQ), mp.mpf(M2SQ)
    power = mp.mpf(dim) / 2 - n1 - n2
    points = [mp.mpf(0), mp.mpf(1)]
    linear = b - a - p2
    disc = linear**2 - 4 * p2 * a
    if p2 != 0 and disc > 0:
        roots = [(-linear + s * mp.sqrt(disc)) / (2 * p2) for s in (-1, 1)]
        points = sorted(points + [z for z in roots if 0 < z < 1])

    def integrand(x):
        delta = (1 - x) * a + x * b - x * (1 - x) * p2
        if delta == 0:
            return mp.mpf(0)
        value = abs(delta) ** power
        if delta < 0:
            value = value * mp.expjpi(-power)
        return (1 - x) ** (n1 - 1) * x ** (n2 - 1) * value

    return ((-1) ** (n1 + n2) * mp.gamma(-power) / (mp.gamma(n1) * mp.gamma(n2))
            * mp.quad(integrand, points))


def shifted_coefficients(dim, p2):
    return (-parametric_bubble(dim + 2, 1, 1, p2) / 2,
            2 * parametric_bubble(dim + 4, 1, 3, p2))


def contraction_coefficients(dim, p2):
    """Solve the trace and p-contraction equations; divides by p^2."""
    a, b = mp.mpf(M1SQ), mp.mpf(M2SQ)
    tad1, tad2 = (-mp.gamma(1 - dim / 2) * s ** (dim / 2 - 1) for s in (a, b))
    b0 = parametric_bubble(dim, 1, 1, p2)
    f = p2 - b + a
    b1 = (tad1 - tad2 - f * b0) / (2 * p2)
    b00 = (tad2 / 2 + a * b0 + f * b1 / 2) / (dim - 1)
    return b00, ((tad2 - f * b1) / 2 - b00) / p2, b0, b1


# parameter representation against momentum-space definition
for dim, n1, n2, known in ((3.5, 1, 1, scalar_11), (5.5, 1, 3, scalar_13)):
    assert abs(parametric_bubble(dim, n1, n2, mp.mpf(-2)) / known - 1) < 1e-9

continued = {}
for p2 in (-3, 2, 9):
    dim = mp.mpf("3.7")
    new = shifted_coefficients(dim, mp.mpf(p2))
    old = contraction_coefficients(dim, mp.mpf(p2))
    assert all(abs(x / y - 1) < 1e-12 for x, y in zip(new, old[:2]))
    continued[p2] = new


# ---------- worked example near four dimensions ----------
def laurent(function):
    """Pole and finite part at D=4-2 eps, with factor exp(gamma eps)."""
    e = mp.mpf("1e-8")
    plus = [z * mp.exp(mp.euler * e) for z in function(4 - 2 * e)]
    minus = [z * mp.exp(-mp.euler * e) for z in function(4 + 2 * e)]
    return [((x - y) * e / 2, (x + y) / 2) for x, y in zip(plus, minus)]


P2 = mp.mpf(2)


def delta_mp(x, p2):
    return (1 - x) * M1SQ + x * M2SQ - x * (1 - x) * p2


def b11_finite_mp(p2):
    return -mp.quad(lambda x: x**2 * mp.log(delta_mp(x, p2)), [0, 1])


b00_pole = mp.quad(lambda x: delta_mp(x, P2), [0, 1]) / 2
b00_finite = mp.quad(
    lambda x: delta_mp(x, P2) * (1 - mp.log(delta_mp(x, P2))), [0, 1]) / 2
b11_finite = b11_finite_mp(P2)
old_laurent = laurent(lambda d: contraction_coefficients(d, P2))
scalar_laurent = laurent(lambda d: (parametric_bubble(d + 2, 1, 1, P2),
                                    parametric_bubble(d + 4, 1, 3, P2)))
expected = [(b00_pole, b00_finite), (mp.mpf(1) / 3, b11_finite)]
for pair_old, pair_new in zip(old_laurent[:2], expected):
    assert all(abs(x - y) < 1e-12 for x, y in zip(pair_old, pair_new))
for (pole, finite), factor, target in zip(scalar_laurent, (-0.5, 2), expected):
    assert abs(factor * pole - target[0]) < 1e-12
    assert abs(factor * finite - target[1]) < 1e-12
assert abs(b00_pole - (3 * (M1SQ + M2SQ) - P2) / 12) < 1e-20

# ---------- small p^2 in double precision ----------
nodes, weights = np.polynomial.legendre.leggauss(60)
nodes, weights = (nodes + 1) / 2, weights / 2


def double_precision_b11(p2):
    """Finite B11: shifted-dimension value and contraction value."""
    log_delta = np.log((1 - nodes) * M1SQ + nodes * M2SQ - nodes * (1 - nodes) * p2)
    shifted = -np.sum(weights * nodes**2 * log_delta)
    if p2 == 0:
        return shifted, None
    tad1, tad2 = M1SQ * (1 - np.log(M1SQ)), M2SQ * (1 - np.log(M2SQ))
    b0, f = -np.sum(weights * log_delta), p2 - M2SQ + M1SQ
    b1 = (tad1 - tad2 - f * b0) / (2 * p2)
    finite = tad2 / 2 + M1SQ * b0 + f * b1 / 2
    pole = M2SQ / 2 + M1SQ - f / 4
    b00 = finite / 3 + 2 * pole / 9
    return shifted, ((tad2 - f * b1) / 2 - b00) / p2


shifted, contracted = double_precision_b11(2.0)
assert abs(shifted - b11_finite) < 1e-12 and abs(contracted - b11_finite) < 1e-12
loss_table = []
for p2 in (1e-2, 1e-4, 1e-6):
    errors = []
    for stretch in (1.0, 1.1, 1.2, 1.3, 1.4):
        reference = b11_finite_mp(mp.mpf(p2 * stretch))
        errors.append([float(abs(z - reference))
                       for z in double_precision_b11(p2 * stretch)])
    loss_table.append((p2, *np.max(errors, axis=0)))
assert all(row[1] < 1e-13 for row in loss_table)
assert loss_table[-1][2] > 1e-8
b11_zero = double_precision_b11(0.0)[0]
assert abs(b11_zero - b11_finite_mp(mp.mpf(0))) < 1e-13


def show(value, digits=10):
    return mp.nstr(value, digits)


print("Natural units; mass unit m = m_1, scale mu = m")
print(f"m_1 = {np.sqrt(M1SQ):.1f} m, m_2 = {np.sqrt(M2SQ):.1f} m")
print("Momentum-space test, D = 1.5, p^2 = -2 m^2 (units of m)")
print(f"parallel component, direct  = {left_parallel:.10f} m^(-0.5)")
print(f"parallel component, formula = {right_parallel:.10f} m^(-0.5)")
print(f"perpendicular, direct       = {left_perp:.10f} m^(-0.5)")
print(f"perpendicular, formula      = {right_perp:.10f} m^(-0.5)")
print(f"I^(3.5)(1,1) = {scalar_11:.10f} m^(-0.5)")
print(f"I^(5.5)(1,3) = {scalar_13:.10f} m^(-2.5)")
print("Triangles in D = 2: largest deviation / largest component (no unit)")
print(f"rank 3, powers (1,1,1): {dev_rank3:.1e}")
print(f"rank 4, powers (2,1,1): {dev_rank4:.1e}")
print(f"rank 3, zero Gram determinant: {dev_gram0:.1e}")
print("Bubble at D = 3.7: B00 [m^1.7], B11 [m^(-0.3)]")
for p2, (x, y) in continued.items():
    print(f"p^2 = {p2} m^2: B00 = {show(x, 8)}, B11 = {show(y, 8)}")
print("D = 4-2eps, p^2 = 2 m^2, factor exp(gamma eps) included")
print("Each line: coefficient of 1/eps, then finite part")
for name, unit, pair in (
        ("I^(6-2eps)(1,1)", "m^2", scalar_laurent[0]),
        ("I^(8-2eps)(1,3)", "no unit", scalar_laurent[1]),
        ("B0", "no unit", old_laurent[2]),
        ("B1", "no unit", old_laurent[3]),
        ("B00, shifted", "m^2", expected[0]),
        ("B00, contraction", "m^2", old_laurent[0]),
        ("B11, shifted", "no unit", expected[1]),
        ("B11, contraction", "no unit", old_laurent[1])):
    print(f"{name} [{unit}]: {show(pair[0])}, {show(pair[1])}")
print("Finite B11 in double precision: largest absolute error")
print("(five values of p^2 from the stated one to 1.4 times it)")
for p2, err_new, err_old in loss_table:
    print(f"p^2 = {p2:.0e} m^2: shifted {err_new:.1e}, contraction {err_old:.1e}")
print(f"Finite B11 at p^2 = 0, shifted formula = {b11_zero:.10f} (no unit)")
print("verified")
```

It prints:

```
Natural units; mass unit m = m_1, scale mu = m
m_1 = 1.0 m, m_2 = 1.5 m
Momentum-space test, D = 1.5, p^2 = -2 m^2 (units of m)
parallel component, direct  = 1.7665871376 m^(-0.5)
parallel component, formula = 1.7665871376 m^(-0.5)
perpendicular, direct       = 1.5441048715 m^(-0.5)
perpendicular, formula      = 1.5441048715 m^(-0.5)
I^(3.5)(1,1) = 3.0882097430 m^(-0.5)
I^(5.5)(1,3) = 0.0556205665 m^(-2.5)
Triangles in D = 2: largest deviation / largest component (no unit)
rank 3, powers (1,1,1): 1.6e-14
rank 4, powers (2,1,1): 2.1e-15
rank 3, zero Gram determinant: 1.6e-14
Bubble at D = 3.7: B00 [m^1.7], B11 [m^(-0.3)]
p^2 = -3 m^2: B00 = 6.9243215, B11 = 1.8203112
p^2 = 2 m^2: B00 = 4.5235157, B11 = 1.9354653
p^2 = 9 m^2: B00 = (0.45764853 - 0.447806j), B11 = (2.1783474 + 0.38508731j)
D = 4-2eps, p^2 = 2 m^2, factor exp(gamma eps) included
Each line: coefficient of 1/eps, then finite part
I^(6-2eps)(1,1) [m^2]: -1.291666667, -0.9057163507
I^(8-2eps)(1,3) [no unit]: 0.1666666667, -0.07728084501
B0 [no unit]: 1.0, -0.2147643589
B1 [no unit]: -0.5, 0.1839165639
B00, shifted [m^2]: 0.6458333333, 0.4528581753
B00, contraction [m^2]: 0.6458333333, 0.4528581753
B11, shifted [no unit]: 0.3333333333, -0.15456169
B11, contraction [no unit]: 0.3333333333, -0.15456169
Finite B11 in double precision: largest absolute error
(five values of p^2 from the stated one to 1.4 times it)
p^2 = 1e-02 m^2: shifted 1.1e-15, contraction 1.5e-12
p^2 = 1e-04 m^2: shifted 1.1e-15, contraction 1.9e-08
p^2 = 1e-06 m^2: shifted 1.1e-15, contraction 2.1e-04
Finite B11 at p^2 = 0, shifted formula = -0.2175977179 (no unit)
verified
```
